# Why Spin-Dependent Retardation Raises the K-alpha2 to K-alpha1 Ratio at Gold: a program that tests the result

```python
"""
RESULT UNDER TEST: why the K-alpha2/K-alpha1 photon-number ratio exceeds 1/2.
K-alpha2 is 2p1/2 -> 1s, K-alpha1 is 2p3/2 -> 1s.  For a local potential
  ratio = 1/2 (w2/w1)^3 (R2/R1)^2 [(1+d2)/(1+d1)]^2 / (1 + M2/E1),
w: photon energy, R: Dirac dipole integral, d: relative change of the E1
amplitude by retardation, M2/E1: magnetic-quadrupole share of K-alpha1.
To leading order d2 - d1 = 3 w/(4 c^2) in every local potential.
Hartree atomic units; P, Q are the large and small radial functions.
Atoms: Dirac-Slater, exchange coefficient 2/3, Latter tail, point nucleus.
"""
import numpy as np
import sympy as sp
from math import factorial
from scipy.constants import fine_structure, physical_constants
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.special import lpmv, spherical_jn
from sympy.physics.wigner import clebsch_gordan

c = 1.0 / fine_structure
KEV = physical_constants["Hartree energy in eV"][0] / 1000.0

# Logarithmic grid; P lives on even points and Q on odd points.
M = 3000
t = np.linspace(np.log(1e-5), np.log(30.0), M)
r = np.exp(t)
step = t[1] - t[0]
h = 2.0 * step


def integrate(f):
    return step * np.sum(f * r)


def dirac_states(V, kappa, top):
    """Eigenstates between -c^2 and top of the staggered radial Dirac matrix."""
    diagonal = V.copy()
    diagonal[1::2] -= 2.0 * c * c
    sign = np.where(np.arange(M - 1) % 2 == 0, -1.0, 1.0)
    off = c * (sign / h + kappa / 2.0) / np.sqrt(r[:-1] * r[1:])
    energy, vec = eigh_tridiagonal(diagonal, off, select="v",
                                   select_range=(-c * c, top))
    return energy, vec / np.sqrt(h)


def lowest(V, kappa, top):
    energy, vec = dirac_states(V, kappa, top)
    P = CubicSpline(t[::2], vec[::2, 0])(t) / np.sqrt(r)
    Q = CubicSpline(t[1::2], vec[1::2, 0])(t) / np.sqrt(r)
    return energy[0], P, Q


def self_consistent_potential(Z, occupations):
    """occupations[l] lists the electrons in successive shells of that l."""
    V = -(1 + (Z - 1) / (1 + 0.6057 * Z ** (1 / 3) * r) ** 2) / r
    for cycle in range(1, 81):
        squares = np.zeros(M)
        for l, electrons in occupations.items():
            for kappa in (l, -l - 1):
                if kappa == 0:
                    continue
                share = np.array(electrons) * 2 * abs(kappa) / (4 * l + 2)
                vec = dirac_states(V, kappa, -0.02)[1]
                squares += vec[:, :len(share)] ** 2 @ share
        density = (CubicSpline(t[::2], squares[::2])(t)
                   + CubicSpline(t[1::2], squares[1::2])(t)) / r
        density = np.maximum(density, 0.0)
        inside = cumulative_trapezoid(density * r, t, initial=0)
        outer = cumulative_trapezoid(density, t, initial=0)
        hartree = inside / r + outer[-1] - outer
        exchange = -(3 * density / (4 * np.pi ** 2 * r ** 2)) ** (1 / 3)
        new = np.minimum(-Z / r + hartree + exchange, -1.0 / r)
        residual = np.max(np.abs(r * (new - V)))
        if residual < 1e-3:
            break
        V = V + 0.35 * (new - V)
    assert residual < 1e-3, residual
    assert abs(inside[-1] - Z) < 1e-2
    return V, cycle


def amplitudes(ground, upper, kappa, k):
    """E1 amplitude and M2 strength from the derived radial formulas."""
    _, Pf, Qf = ground
    _, Pi, Qi = upper
    j0, j2 = spherical_jn(0, k * r), spherical_jn(2, k * r)
    if kappa == 1:
        return integrate(Pf * Qi * j0 + Qf * Pi * (j0 - 2 * j2) / 3), 0.0
    X = 2 / 3 * integrate((j0 + j2) * Qf * Pi)
    Y = integrate(j2 * (Pf * Qi + Qf * Pi))
    return Y / 2 - X, 0.75 * Y * Y


def k_alpha(V, top):
    ground = lowest(V, -1, top)
    out = {"ground": ground}
    for line, kappa in (("a2", 1), ("a1", -2)):
        upper = lowest(V, kappa, top)
        w = upper[0] - ground[0]
        R = integrate(r * (ground[1] * upper[1] + ground[2] * upper[2]))
        D, m2 = amplitudes(ground, upper, kappa, w / c)
        D0, _ = amplitudes(ground, upper, kappa, 0.0)
        # Commutator identity: current form equals length form at long wavelength.
        assert abs(D0 / (w * R / (3 * c)) - 1) < 1e-3
        out[line] = dict(upper=upper, w=w, R=abs(R), shift=D / D0 - 1, D=D,
                         m2=m2, rate=4 * w / c * (D * D + m2))
    a2, a1 = out["a2"], out["a1"]
    out["ratio"] = 0.5 * a2["rate"] / a1["rate"]
    out["f_freq"] = (a2["w"] / a1["w"]) ** 3
    out["f_dip"] = (a2["R"] / a1["R"]) ** 2
    out["f_ret"] = ((1 + a2["shift"]) / (1 + a1["shift"])) ** 2
    out["m2share"] = a1["m2"] / a1["D"] ** 2
    out["long"] = 0.5 * out["f_freq"] * out["f_dip"]
    product = out["long"] * out["f_ret"] / (1 + out["m2share"])
    assert abs(product / out["ratio"] - 1) < 3e-3
    return out


# Direct plane-wave matrix elements by angular quadrature, photon along z.
mu, mu_weight = np.polynomial.legendre.leggauss(24)
phi = 2 * np.pi * np.arange(8) / 8


def harmonic(l, m):
    a = abs(m)
    norm = np.sqrt((2 * l + 1) / (4 * np.pi) * factorial(l - a) / factorial(l + a))
    value = norm * lpmv(a, l, mu)[:, None] * np.exp(1j * a * phi)[None, :]
    return value if m >= 0 else (-1) ** a * value.conj()


def spinor(kappa, twice_m):
    l = kappa if kappa > 0 else -kappa - 1
    twice_j = 2 * abs(kappa) - 1
    parts = []
    for twice_s in (1, -1):
        ml = (twice_m - twice_s) // 2
        if abs(ml) > l:
            parts.append(np.zeros((len(mu), len(phi)), complex))
            continue
        cg = clebsch_gordan(l, sp.S(1) / 2, sp.S(twice_j) / 2,
                            ml, sp.S(twice_s) / 2, sp.S(twice_m) / 2)
        parts.append(float(cg) * harmonic(l, ml))
    return parts


def direct_amplitudes(ground, upper, kappa, k):
    """All transitions m -> m-1 for one circular polarization."""
    wave = np.exp(-1j * k * np.outer(r, mu)) * mu_weight

    def angular(bra, ket):  # sigma.eps* turns spin up into spin down
        return wave @ (np.sqrt(2) * (bra[1].conj() * ket[0]).sum(axis=1)
                       * 2 * np.pi / len(phi))

    result = []
    for twice_m in ([1] if kappa == 1 else [3, 1]):
        first = angular(spinor(-1, twice_m - 2), spinor(-kappa, twice_m))
        second = angular(spinor(1, twice_m - 2), spinor(kappa, twice_m))
        result.append(integrate(1j * ground[1] * upper[2] * first
                                - 1j * ground[2] * upper[1] * second))
    return np.array(result)


def check_against_direct(res):
    worst = 0.0
    for line, kappa in (("a2", 1), ("a1", -2)):
        d = res[line]
        amp = direct_amplitudes(res["ground"], d["upper"], kappa, d["w"] / c)
        total = np.sum(np.abs(amp) ** 2)
        rate = 4 * d["w"] / c * total / (2 * abs(kappa))
        worst = max(worst, abs(rate / d["rate"] - 1))
        if kappa == -2:  # project on the rank-one pattern to isolate E1
            cg = np.array([float(clebsch_gordan(
                sp.S(3) / 2, 1, sp.S(1) / 2, sp.S(m) / 2, -1, sp.S(m - 2) / 2))
                for m in (3, 1)])
            e1 = abs(cg @ amp) ** 2 / (cg @ cg)
            assert abs(e1 / (4 * d["D"] ** 2) - 1) < 1e-6
            assert abs((total - e1) / (4 * d["m2"]) - 1) < 1e-4
    assert worst < 1e-6, worst
    return worst


# Coulomb field: solver against exact levels, and the trend with Z.
hydrogenic = {}
for Z in (10, 30, 50, 79):
    hydrogenic[Z] = k_alpha(-Z / r, -Z * Z / 12)
    za = Z / c
    g1, g2 = np.sqrt(1 - za ** 2), np.sqrt(4 - za ** 2)
    exact = c * c * (np.array([g1, np.sqrt((1 + g1) / 2), g2 / 2]) - 1)
    res = hydrogenic[Z]
    found = np.array([res["ground"][0], res["a2"]["upper"][0], res["a1"]["upper"][0]])
    assert np.max(np.abs(found / exact - 1)) < 3e-4
ratios = [hydrogenic[Z]["ratio"] for Z in (10, 30, 50, 79)]
assert np.all(np.diff(ratios) > 0) and ratios[0] > 0.5

# Leading retardation coefficients in units of (Z/c)^2.
light = hydrogenic[10]
coef2 = light["a2"]["shift"] / (10 / c) ** 2
coef1 = light["a1"]["shift"] / (10 / c) ** 2
assert abs(coef2 / (1 / 16) - 1) < 0.04
assert abs(coef1 / (-7 / 32) - 1) < 0.04

# Spinless electron: expand exp(-ikz) in <1s| exp(-ikz) d/dx |2p_x>.
q, u, f = sp.symbols("q u f", positive=True)
x_squared = q ** 2 * (1 - u ** 2) * sp.cos(f) ** 2


def spinless(weight):
    body = sp.expand(weight * (1 - x_squared / (2 * q)) * q ** 2)
    body = sp.integrate(sp.integrate(body, (f, 0, 2 * sp.pi)), (u, -1, 1))
    return sp.integrate(sp.expand(body) * sp.exp(-3 * q / 2), (q, 0, sp.oo))


orbital = sp.simplify(-sp.Rational(3, 8) ** 2 / 2
                      * spinless(q ** 2 * u ** 2) / spinless(sp.Integer(1)))
spin_mean = (coef2 + 2 * coef1) / 3
assert abs(spin_mean / float(orbital) - 1) < 0.04

# Universal difference of the two shifts in a non-Coulomb potential.
toy = k_alpha(-(1 + 9 * np.exp(-r)) / r, -0.5)
toy_difference = toy["a2"]["shift"] - toy["a1"]["shift"]
toy_rule = 3 * toy["a1"]["w"] / (4 * c * c)
assert abs(toy_difference / toy_rule - 1) < 0.04

# Self-consistent atoms.
atoms = {
    "Tb": (65, {0: [2] * 6, 1: [6] * 4, 2: [10] * 2, 3: [9]}),
    "Au": (79, {0: [2] * 5 + [1], 1: [6] * 4, 2: [10] * 3, 3: [14]}),
}
results = {}
for name, (Z, occupations) in atoms.items():
    potential, cycles = self_consistent_potential(Z, occupations)
    res = k_alpha(potential, -20.0)
    res["cycles"] = cycles
    res["check"] = check_against_direct(res)
    assert res["a2"]["w"] < res["a1"]["w"]
    assert res["long"] < 0.5 < res["ratio"]
    assert res["a2"]["shift"] > 0 > res["a1"]["shift"]
    results[name] = res
assert 0.56 < results["Au"]["ratio"] < 0.61
assert 0.5 < results["Tb"]["ratio"] < results["Au"]["ratio"]

print(f"speed of light c = {c:.4f} a.u.; 1 hartree = {KEV:.7f} keV")
print("Coulomb field, ratio K-alpha2/K-alpha1 (photon number):")
for Z in (10, 30, 50, 79):
    d = hydrogenic[Z]
    print(f"  Z={Z}: full {d['ratio']:.4f}, long-wavelength {d['long']:.4f}")
print(f"shift/(Z/c)^2 at Z=10: 2p1/2 {coef2:.5f}, 2p3/2 {coef1:.5f}")
print(f"limits: 1/16 = {1/16:.5f}, -7/32 = {-7/32:.5f}")
print(f"spin-weighted mean {spin_mean:.5f}; spinless integral {orbital}")
print(f"non-Coulomb test: shift difference {toy_difference:.4e}")
print(f"  rule 3w/(4c^2) = {toy_rule:.4e}")
for name, d in results.items():
    a2, a1 = d["a2"], d["a1"]
    print(f"{name} atom, Dirac-Slater, Z={atoms[name][0]}, cycles {d['cycles']}")
    print(f"  K-alpha2 energy {a2['w']:.2f} hartree = {a2['w']*KEV:.3f} keV")
    print(f"  K-alpha1 energy {a1['w']:.2f} hartree = {a1['w']*KEV:.3f} keV")
    print(f"  dipole integral R2 {a2['R']:.6f} bohr, R1 {a1['R']:.6f} bohr")
    print(f"  retardation shift: 2p1/2 {a2['shift']:+.5f}, 2p3/2 {a1['shift']:+.5f}")
    print(f"  shift difference {a2['shift']-a1['shift']:.5f}, "
          f"rule 3w1/(4c^2) {3*a1['w']/(4*c*c):.5f}")
    print(f"  frequency factor {d['f_freq']:.4f}")
    print(f"  dipole factor {d['f_dip']:.4f}")
    print(f"  retardation factor {d['f_ret']:.4f}, "
          f"leading rule {1+3*a1['w']/(2*c*c):.4f}")
    print(f"  M2/E1 in K-alpha1 {d['m2share']:.5f}")
    print(f"  ratio without retardation {d['long']:.4f}")
    print(f"  full photon-number ratio {d['ratio']:.4f}")
    print(f"  energy-weighted ratio {d['ratio']*a2['w']/a1['w']:.4f}")
    print(f"  rate per 2p electron, empty 1s: 2p1/2 {a2['rate']:.5f} a.u., "
          f"2p3/2 {a1['rate']:.5f} a.u.")
    print(f"  largest deviation from direct quadrature {d['check']:.1e}")
print("verified")
```

Output:

```
speed of light c = 137.0360 a.u.; 1 hartree = 0.0272114 keV
Coulomb field, ratio K-alpha2/K-alpha1 (photon number):
  Z=10: full 0.5009, long-wavelength 0.4994
  Z=30: full 0.5085, long-wavelength 0.4948
  Z=50: full 0.5246, long-wavelength 0.4850
  Z=79: full 0.5677, long-wavelength 0.4590
shift/(Z/c)^2 at Z=10: 2p1/2 0.06282, 2p3/2 -0.21890
limits: 1/16 = 0.06250, -7/32 = -0.21875
spin-weighted mean -0.12499; spinless integral -1/8
non-Coulomb test: shift difference 1.4485e-03
  rule 3w/(4c^2) = 1.4485e-03
Tb atom, Dirac-Slater, Z=65, cycles 17
  K-alpha2 energy 1602.44 hartree = 43.605 keV
  K-alpha1 energy 1629.84 hartree = 44.350 keV
  dipole integral R2 0.017600 bohr, R1 0.017343 bohr
  retardation shift: 2p1/2 +0.01613, 2p3/2 -0.04906
  shift difference 0.06519, rule 3w1/(4c^2) 0.06509
  frequency factor 0.9504
  dipole factor 1.0298
  retardation factor 1.1418, leading rule 1.1302
  M2/E1 in K-alpha1 0.00138
  ratio without retardation 0.4894
  full photon-number ratio 0.5580
  energy-weighted ratio 0.5486
  rate per 2p electron, empty 1s: 2p1/2 0.22729 a.u., 2p3/2 0.20367 a.u.
  largest deviation from direct quadrature 2.2e-15
Au atom, Dirac-Slater, Z=79, cycles 18
  K-alpha2 energy 2460.80 hartree = 66.962 keV
  K-alpha1 energy 2528.17 hartree = 68.795 keV
  dipole integral R2 0.013875 bohr, R1 0.013608 bohr
  retardation shift: 2p1/2 +0.02679, 2p3/2 -0.07440
  shift difference 0.10119, rule 3w1/(4c^2) 0.10097
  frequency factor 0.9222
  dipole factor 1.0396
  retardation factor 1.2306, leading rule 1.2019
  M2/E1 in K-alpha1 0.00327
  ratio without retardation 0.4793
  full photon-number ratio 0.5879
  energy-weighted ratio 0.5723
  rate per 2p electron, empty 1s: 2p1/2 0.52239 a.u., 2p3/2 0.44426 a.u.
  largest deviation from direct quadrature 1.7e-15
verified
```
